An electron released on one site of a chain in a field

**Problem**

An electron of charge −e moves on an infinite chain of sites at x = na, where n is any integer. It hops between nearest neighbours, and its energy band is

ε(k) = −(W/2) cos ka,

so that W is the full bandwidth. A uniform static field E > 0 points along +x and gives the electron the potential energy +eEx. At t = 0 the electron is on the site n = 0 with certainty. There is no scattering and no other band.

(a) Where is the centroid ⟨x⟩ at later times?

(b) How does the rms width σ = √(⟨x²⟩ − ⟨x⟩²) depend on time, and what is its largest value?

(c) What are the numbers for a semiconductor superlattice with a period of 10 nm in a field of 10 kV/cm, and how far can they be trusted?

**A first estimate by scaling**

The semiclassical equations of motion are

ħ dk/dt = −eE,  dx/dt = (1/ħ) dε/dk.

They conserve the total energy, since

d(ε + eEx)/dt = (dε/dk)(−eE/ħ) + eE (1/ħ)(dε/dk) = 0.

The band energy can change by at most W, so the electron can move by at most

L = W/(eE).

The time scale follows from the first equation. The wavenumber crosses the Brillouin zone, of width 2π/a, in the Bloch period

T_B = (2π/a)(ħ/eE) = h/(eEa),

after which ε and the velocity repeat. The same length results from a speed of order Wa/ħ acting for a time of order ħ/(eEa).

The width should therefore reach a fraction of W/(eE) within a time of order T_B. The estimate leaves the numerical factor open. It also does not say whether the electron drifts to one side, as a charge in a field might be expected to do, or whether the different k contained in the initial state return together.

**Exact solution**

*The equation in k space.* Let c_n be the amplitude on site n, and define

ψ(k) = √(a/2π) Σ_n c_n exp(−ikna),

normalised over one Brillouin zone. Differentiation gives i ∂ψ/∂k = √(a/2π) Σ_n na c_n exp(−ikna), so position acts as x = i ∂/∂k. The Schrödinger equation becomes

iħ ∂ψ/∂t = ε(k)ψ + ieE ∂ψ/∂k.

Division by iħ and rearrangement give

∂ψ/∂t − (eE/ħ) ∂ψ/∂k = −(i/ħ) ε(k)ψ.

The left side is the rate of change of ψ along a line on which dk/dt = −eE/ħ. The line that ends at k at time t was at k + eE(t − t′)/ħ at the earlier time t′. Integrating along it, with s = t − t′, gives

ψ(k,t) = ψ(k + eEt/ħ, 0) exp[−iΦ(k,t)],

Φ(k,t) = (1/ħ) ∫₀ᵗ ε(k + eEs/ħ) ds.

*The initial state.* With c₀ = 1 and all other amplitudes zero, ψ(k,0) = √(a/2π) for every k. All wavenumbers are equally populated, with a common phase. The shift of k leaves a constant unchanged, so

ψ(k,t) = √(a/2π) exp[−iΦ(k,t)].

*Position as a phase gradient.* Acting with x on this state gives

i ∂ψ/∂k = (∂Φ/∂k) ψ ≡ X ψ.

The derivative of ε under the integral is integrated over s, which supplies a factor ħ/(eE):

X(k,t) = [ε(k + eEt/ħ) − ε(k)]/(eE).

This is the displacement of a semiclassical electron that started at x = 0 with k₀ = k + eEt/ħ and has now reached k: conservation of ε + eEx gives ε(k₀) = ε(k) + eEX.

*The first two moments.* Let an overbar denote the average over the zone, (a/2π)∫dk. Then

⟨x⟩ = ∫ ψ* (i ∂ψ/∂k) dk = X̄.

For the second moment one factor of x is moved to the left by partial integration. The boundary terms cancel because ψ is periodic in k:

⟨x²⟩ = ∫ |∂ψ/∂k|² dk = avg(X²),

where avg(…) is the same zone average. A semiclassical ensemble with uniformly distributed k₀ thus gives the quantum mean and variance without approximation in this one-band model.

*Answer to (a).* X is the difference between the band energy at a shifted and at an unshifted wavenumber. Over a whole zone the two have the same average, so

⟨x⟩ = 0 at all times.

This step did not use the cosine form of the band. In energy terms, the uniform population keeps the mean band energy fixed, so the mean potential energy eE⟨x⟩ cannot change either.

*Answer to (b).* Write ω = eEa/ħ = 2π/T_B. For the cosine band,

X = −(W/2eE)[cos(ka + ωt) − cos ka].

With cos A − cos B = −2 sin[(A+B)/2] sin[(A−B)/2], this becomes

X = (W/eE) sin(ωt/2) sin(ka + ωt/2).

The average of sin² over the zone is 1/2. Since ⟨x⟩ = 0, σ² = avg(X²), and

σ(t) = [W/(√2 eE)] |sin(ωt/2)|.

The width grows from zero, reaches

σ_max = W/(√2 eE)

at t = T_B/2, and returns to zero at t = T_B. At half a period the individual displacements are spread between −W/(eE) and +W/(eE); at a full period each of them is zero.

**Two limits**

*Weak field or short time.* For ωt ≪ 1, sin(ωt/2) ≈ ωt/2, and with ω = eEa/ħ the field cancels:

σ ≈ [W/(√2 eE)] · eEat/(2ħ) = Wat/(2√2 ħ).

The electron spreads ballistically, with the rms group velocity of a uniformly filled zone. Indeed v = (Wa/2ħ) sin ka has the mean square W²a²/(8ħ²). The field stops this growth by reversing the velocities.

*Strong field.* For eEa ≫ W the maximum width is much smaller than a. To see what this means on a discrete chain, the site probabilities are needed. The phase is

Φ = −(W/2ħω)[sin(ka + ωt) − sin ka] = −z cos(ka + ωt/2),

z = [W/(eEa)] sin(ωt/2).

Transforming back with θ = ka + ωt/2,

c_n = (a/2π) ∫ exp(iz cos θ) exp(ikna) dk = exp(−inωt/2) (1/2π) ∫ exp(iz cos θ + inθ) dθ.

The last integral, with its prefactor, is iⁿJ_n(z), where J_n is the Bessel function. Hence

P_n = J_n(z)².

For small z, J_±1 ≈ ±z/2, so each neighbour holds a probability z²/4 and ⟨x²⟩ ≈ 2a²(z²/4) = a²z²/2, in agreement with the general result. A width far below one site spacing thus describes an electron that stays mostly at home and visits its neighbours with small probability.

**Where the semiclassical ensemble stops being exact**

The agreement does not extend to the fourth moment. Applying x twice gives

x²ψ = i ∂(Xψ)/∂k = (X² + i ∂X/∂k)ψ,

and therefore

⟨x⁴⟩ = avg(X⁴) + avg[(∂X/∂k)²].

From X = az sin θ and ∂X/∂k = a²z cos θ, with avg(sin⁴θ) = 3/8 and avg(cos²θ) = 1/2,

⟨x⁴⟩ = a⁴(3z⁴/8 + z²/2).

The ensemble gives the first term alone. The second is 4/(3z²) times the first, so the relative difference between the two fourth moments becomes small when the electron spreads over many sites, although the difference itself, a⁴z²/2, grows.

**Why the centroid stays fixed**

The cause is the equal population of all k, not an absence of force. Take another initial state with real amplitudes c_n. Now ψ(k,0) is not constant, and i ∂ψ/∂k contains the initial position as well as X, so

⟨x⟩(t) = ⟨x⟩(0) + ∫ |ψ(k₀,0)|² X dk₀,

X = −(W/2eE)[cos k₀a − cos(k₀a − ωt)].

The average of exp(ik₀a) in this state is C = Σ_n c_n c_(n+1), which is real. Hence cos k₀a has the average C and sin k₀a has the average zero. Expanding the second cosine,

⟨x⟩(t) − ⟨x⟩(0) = −(WC/2eE)(1 − cos ωt).

A single site has C = 0. A broad, smooth packet has C close to 1, and its centroid oscillates over nearly the full length W/(eE), starting towards −x, the direction of the force on a negative charge.

**Numbers for a superlattice**

Take a periodic stack of 8 nm wells and 2 nm barriers, a barrier height of 0.25 eV and an effective mass of 0.067 electron masses throughout. These are rough typical values for GaAs wells with AlGaAs barriers. Each well plays the part of a site, with a = 10 nm. The lowest miniband of this square-well potential, calculated with plane waves, has the width W = 26.40 meV. Raising the cutoff from 20 to 30 reciprocal-lattice vectors on each side shifts W by 0.0003 meV, and matching the wavefunctions at the interfaces gives the same width to within 0.001 meV.

A field of 10 kV/cm is 1 meV/nm in terms of eE. Then

eEa = 1 meV/nm × 10 nm = 10 meV,

T_B = h/(10 meV) = 413.6 fs,

W/(eE) = 26.40 meV/(1 meV/nm) = 26.40 nm,

σ_max = 26.40 nm/√2 = 18.67 nm, or 1.87 sites.

The width is 7.14 nm at T_B/8, 13.20 nm at T_B/4, 18.67 nm at T_B/2, again 13.20 nm at 3T_B/4, and zero at T_B. Diagonalising the chain Hamiltonian directly gives these widths and a centroid of 0.000 nm at each of these times.

At half a period z = 26.40/10 = 2.64. The home site then holds a probability of 0.013, each first neighbour 0.211, each second neighbour 0.215 and each third neighbour 0.059. The home site is nearly empty because z lies near the first zero of J₀, at about 2.40. The centroid is thus at a place where the electron is hardly ever found at that moment. The seven central sites hold 0.013 + 2(0.211 + 0.215 + 0.059) = 0.983 of the probability, so about two per cent lies further out, and in a stack of only seven wells the ends would already affect the motion.

The fourth moment at T_B/2 is 21.7 a⁴, against 18.2 a⁴ for the semiclassical ensemble. The ensemble is 16 per cent below the quantum value, although the variances agree.

For contrast, a Gaussian packet with an rms width of 50 nm has C = 0.995. In the same chain and field its centroid is at −26.27 nm after half a period, and its width is still 50.00 nm. Its wavenumbers spread by only 1/(2 × 50 nm) = 0.01 nm⁻¹ about k = 0, or 0.1 in ka. The displacement at T_B/2, −(W/eE) cos k₀a, is then nearly the same for all of them.

**What the model leaves out**

*Shape of the miniband.* A real miniband contains higher harmonics, ε = const + Σ_m A_m cos mka. Each harmonic contributes −(2A_m/eE) sin(mωt/2) sin[m(ka + ωt/2)] to X. Harmonics with different m are orthogonal over the zone, so

σ² = [2/(eE)²] Σ_m A_m² sin²(mωt/2).

Here A₁ = −12.94, A₂ = 1.40 and A₃ = −0.25 meV. The even harmonics vanish at T_B/2. The maximum is 18.30 nm, two per cent below the cosine result for the same W, mainly because 2|A₁| = 25.88 meV is smaller than W.

*Extent of the site orbital.* The site orbital is the Wannier function of the lowest miniband, centred on one well with small tails in its neighbours. It has an rms extent of 2.46 nm of its own; the ground state of an isolated well is narrower, at 2.14 nm. In the continuous coordinate, ⟨x²⟩ is the in-band part found above plus a part from position matrix elements to other bands. The latter depends on k alone. Because the k distribution stays uniform, it keeps its initial value, the variance of the orbital. The widths therefore add in quadrature:

√(18.67² + 2.46²) nm = 18.83 nm.

The real-space wavefunction assembled from the cosine-band amplitudes also has a width of 18.83 nm, which confirms the addition in quadrature. This value keeps the cosine band. With the true miniband shape the sum is √(18.30² + 2.46²) nm = 18.46 nm, and the full square-well problem with all minibands gives 18.64 nm at T_B/2.

*Higher minibands.* The smallest gap to the second miniband is 75 meV, against eEa = 10 meV. Solving the multiband problem over one period after a sudden switching of the field, with an average over starting wavenumbers, gives at most 0.33 per cent of the population outside the lowest miniband. This figure includes both reversible mixing and tunnelling. The mixing also polarises the orbital and shifts the centroid by up to about 0.3 nm towards −x, so the centroid is strictly fixed only in the one-band model. One-band motion is a good approximation here; it worsens with a stronger field or a smaller gap.

*Scattering.* Suppose that collisions occur at a rate 1/τ, leave the position unchanged and randomise k over the zone. Between collisions k advances uniformly, and avg[sin ka sin(ka − ωs)] = (1/2) cos ωs. The velocity correlation over a time s is therefore u² cos(ωs) exp(−s/τ), with u² = W²a²/(8ħ²). Integrating it over both times gives

σ²(t) = 2u² ∫₀ᵗ (t − s) cos(ωs) exp(−s/τ) ds.

For τ → ∞ the integral is (1 − cos ωt)/ω² = 2 sin²(ωt/2)/ω², and the collisionless result returns. With τ = 1 ps, a rough value for a cold sample, the width is 18.65 nm at T_B/2 and 11.40 nm at T_B. With τ = 0.2 ps, a rough value for room temperature, it is 18.28 nm and 20.87 nm. The width at half a period hardly changes, but the return to zero is lost. In the second case the electron is wider after a full period than after half of one. Collisions that give energy to the lattice also end the fixed centroid: the band energy can supply at most W, so continued loss must be paid by motion towards −x. If each collision leaves k with a thermal distribution instead of a uniform one, at 10 K for τ = 1 ps or at 300 K for τ = 0.2 ps, the centroid moves by about 2 nm by T_B/2 and 5 to 6 nm by T_B. In the 10 K case the width at T_B is also about 1 nm larger than the value given above for uniform k.

*The real structure.* AlGaAs barriers have a heavier effective mass than GaAs wells. With 0.09 electron masses in the barriers and everything else held fixed, W falls to 21.6 meV and σ_max to 15.3 nm, 18 per cent below the value for equal masses. The barrier thickness matters as much: with the heavier barrier mass, one monolayer (0.28 nm) more or less in every barrier gives 12.6 or 18.6 nm. With the barrier thickness known only to this accuracy and the barrier height held at 0.25 eV, the model supports a width at half a period of roughly 12 to 19 nm, not a value to four digits; an error of one monolayer in the wells as well widens the range to about 12 to 20 nm. With collisions this is not an upper limit, since the width can grow further at later times, as the value at T_B for τ = 0.2 ps shows. Variations of the layers from one period to the next, the attraction to a hole left by optical excitation, and coupling to motion in the layer planes are not included. The result also presupposes an electron prepared in a single Wannier function; neighbour coherence in the initial state would set the centroid moving. Even the ground state of one isolated well overlaps the neighbouring Wannier functions, and for the 8 nm/2 nm structure with equal masses its centroid swings to about −2.3 nm near T_B/2.

**Comparison of the estimate with the exact result**

Scaling gave the length W/(eE) = 26.4 nm; the exact maximum width is smaller by the factor 1/√2, which is the rms value of a sine over the zone. The length W/(eE) keeps a meaning of its own as the largest displacement in the semiclassical ensemble.

A more detailed estimate would let the ballistic spreading continue unchecked until T_B/2. At 0.1418 nm/fs for 206.8 fs this gives 29.3 nm, too large by the factor

[Wa/(2√2 ħ)](πħ/eEa) / [W/(√2 eE)] = π/2,

because it ignores the gradual turning of the velocities. At T_B/8 the ballistic law gives 7.33 nm against the exact 7.14 nm, an excess of under three per cent.

Both estimates have the right dependence on W and E. What they cannot supply follows from the uniform population of the zone and the common period: opposite displacements balance at every instant, and all of them vanish together after T_B. The numerical output below lists most of the values used.

Computed values

```
well, barrier, period a: 8.0, 2.0, 10.0 nm
barrier height: 0.25 eV; mass: 0.067 m_e
field E: 10.0 kV/cm
bandwidth W (plane waves): 26.404 meV
W from interface matching: 26.405 meV
shift of W, cutoff 20 to 30: 0.00030 meV
energy drop per site eEa: 10.000 meV
Bloch period T_B: 413.6 fs
W/(eE): 26.40 nm
maximum rms width W/(sqrt2 eE): 18.67 nm = 1.867 sites
zero-field spreading speed: 0.1418 nm/fs
t/T_B = 0.000: |centroid| = 0.000 nm, rms = 0.00 nm
t/T_B = 0.125: |centroid| = 0.000 nm, rms = 7.14 nm
t/T_B = 0.250: |centroid| = 0.000 nm, rms = 13.20 nm
t/T_B = 0.375: |centroid| = 0.000 nm, rms = 17.25 nm
t/T_B = 0.500: |centroid| = 0.000 nm, rms = 18.67 nm
t/T_B = 0.750: |centroid| = 0.000 nm, rms = 13.20 nm
t/T_B = 1.000: |centroid| = 0.000 nm, rms = 0.00 nm
Bessel argument z at T_B/2: 2.640
probability on site 0 at T_B/2: 0.0134
probability on site 1 at T_B/2: 0.2110
probability on site 2 at T_B/2: 0.2149
probability on site 3 at T_B/2: 0.0590
fourth moment at T_B/2, exact: 21.713 a^4
fourth moment at T_B/2, ensemble: 18.227 a^4
broad packet: initial rms 50.00 nm, coherence C 0.9950
broad packet at T_B/2: centroid -26.27 nm, rms 50.00 nm
miniband harmonics A1, A2, A3: -12.938, 1.401, -0.250 meV
maximum rms with true miniband shape: 18.30 nm
rms extent of site orbital: 2.46 nm
maximum rms including orbital: 18.83 nm
same from real-space wavefunction: 18.83 nm
smallest gap to second miniband: 75.4 meV
largest population outside miniband in one T_B: 3.26e-03
W with barrier mass 0.09 m_e: 21.62 meV
maximum rms with that W: 15.29 nm
scattering time 1000 fs: rms 18.65 nm at T_B/2, 11.40 nm at T_B
scattering time 200 fs: rms 18.28 nm at T_B/2, 20.87 nm at T_B
```
